\section*{Variational collapse and the min-max principle for the Dirac 1s level}

A single electron bound to a heavy nucleus, as in hydrogen-like mercury, has its $1s$ level inside the gap between the positive continuum, which starts at $+mc^2$, and the negative continuum, which extends from $-mc^2$ downward without limit. The level is the lowest bound state but not the lowest energy of the Dirac operator, so a code that minimizes the energy expectation value over trial spinors has no floor to stop on. Talman's min-max principle restores an upper bound: maximize over the small component first, then minimize over the large one.

\section{Operator and exact level}

Units are $\hbar=m=c=1$: energies are in $mc^2$ with the rest energy included, lengths in $\hbar/mc$. The nucleus is a point of infinite mass, $V=-\nu/r$ with $\nu=Z\alpha$; recoil and radiative corrections are absent. Only the radial sector $\kappa=-1$ is treated. For real radial components $P$ (large) and $Q$ (small),
\begin{equation}
H=\begin{pmatrix}1+V & D^\dagger\\ D & -1+V\end{pmatrix},\qquad D=\frac{d}{dr}-\frac1r,\qquad D^\dagger=-\frac{d}{dr}-\frac1r .
\end{equation}
With $\langle f|g\rangle=\int_0^\infty fg\,dr$ the Rayleigh quotient is
\begin{equation}
R[P,Q]=\frac{\langle P|1+V|P\rangle+2\langle Q|DP\rangle+\langle Q|-1+V|Q\rangle}{\|P\|^2+\|Q\|^2}.
\end{equation}
Admissible $P$ vanish at $0$ and $\infty$ and have finite $\int P^2(1+1/r)\,dr$ and $\int (DP)^2/(1+1/r)\,dr$; admissible $Q$ have finite $\int Q^2(1+1/r)\,dr$. The Cauchy--Schwarz inequality then makes $\langle Q|DP\rangle$ finite.

For $0<\nu<1$ put $\gamma=\sqrt{1-\nu^2}$, $t=\nu/(1+\gamma)$, $P_0=r^\gamma e^{-\nu r}$, $Q_0=-tP_0$, so that $P_0'=(\gamma/r-\nu)P_0$. At energy $\gamma$ the lower equation $DP_0=(\gamma+1+\nu/r)Q_0$ reads $(\gamma-1)/r-\nu=-t(1+\gamma)-t\nu/r$. The constant terms agree by the definition of $t$, and the $1/r$ terms agree because $t\nu=\nu^2/(1+\gamma)=1-\gamma$. The upper equation $D^\dagger Q_0=(\gamma-1+\nu/r)P_0$ reads $t(1+\gamma)/r-t\nu=\gamma-1+\nu/r$ and holds for the same two reasons. The $1s$ energy is $\gamma$. For $Z=80$, with $1/\alpha=137.036$ and $mc^2=510.999$ keV, $\nu=80/137.036=0.583788$, $\gamma=0.811906$, $Q_0/P_0=-0.322196$, and the binding energy of this point-nucleus model is $(1-\gamma)mc^2=96.116$ keV; the digits describe the model, not the real ion. Finite nuclear size alone, for a uniformly charged sphere of radius about 7 fm, lowers the binding by about $0.05$ keV.

The function $P\propto r^se^{-ar}$ serves as trial function throughout. It has $DP=[(s-1)/r-a]P$, and $\int r^ke^{-2ar}dr=\Gamma(k+1)/(2a)^{k+1}$ gives, after normalization, $\langle 1/r\rangle=a/s$ and $\langle r\rangle=(2s+1)/2a$. The case $s=1$ is $\varphi_a=2a^{3/2}re^{-ar}$, with $D\varphi_a=-a\varphi_a$, $\langle1/r\rangle=a$, $\langle1/r^2\rangle=2a^2$ and overlap $\sigma=\langle\varphi_a|\varphi_b\rangle=8(ab)^{3/2}/(a+b)^3\le1$.

\section{Collapse of plain minimization}

The spinor $(0,\varphi_b)$ has $R=-1-\nu b$, which is unbounded below as $b\to\infty$, so $\inf R=-\infty$. Even with the exact large component, dropping $Q$ lowers the quotient: $R[P_0,0]=1-\nu^2/\gamma=0.580236$ for $Z=80$. The eigenstate is a saddle point of $R$.

Following the upper root of a matrix problem does not cure this. With $P\propto\varphi_a$, $Q\propto\varphi_b$ the matrix is
\begin{equation}
h=\begin{pmatrix}1-\nu a & -a\sigma\\ -a\sigma & -1-\nu b\end{pmatrix}.
\label{two}
\end{equation}
The lower root lies below both diagonal elements. At $\nu=0$, $a=b$ it is $-\sqrt{1+a^2}$, so the collapse exists without any Coulomb field. The secular equation for the upper root gives $E_+-h_{11}=h_{12}^2/(E_+-h_{22})$, and since $E_+\ge h_{11}$,
\begin{equation}
0\le E_+-h_{11}\le \frac{h_{12}^2}{h_{11}-h_{22}}\qquad (h_{11}>h_{22}).
\label{shift}
\end{equation}
Along $b=a^2$ one has $a\sigma=8a^{5/2}/(1+a)^3\to0$ while $h_{11}-h_{22}=2+\nu(a^2-a)$ grows, so $E_+\to1-\nu a\to-\infty$. For $Z=80$ and $a=4,16,64$ the upper root is $-0.891$, $-8.321$, $-36.362$, against $1-\nu a=-1.335$, $-8.341$, $-36.362$. A quasi-Newton minimizer (L-BFGS-B) applied to $E_+(a,b)$ from $(\nu,1.2\nu)$ inside the box $-3<\ln a,\ln b<5$ stops on the wall $b=148.4$ at $a=39.03$ with $E_+=-15.71$, a value set by the box.

The term $h_{12}^2/(E_+-h_{22})$ is the kinetic energy. For $a,b$ of order $\nu\ll1$ the denominator is $2$ at leading order and $E_+-1\simeq-\nu a+a^2\sigma^2/2$, whereas the Schr\"odinger kinetic energy of $\varphi_a$ is $a^2/2$. A small component that does not contain $DP$ loses the fraction $1-\sigma^2$. For $a=\nu$, $b=3\nu$, $\sigma^2=27/64$ and $(E_+-1)/\nu^2\to-1+27/128=-0.78906$ in place of $-1/2$; the matrix (\ref{two}) gives $-0.78990$ at $\nu=0.06$ and $-0.78927$ at $\nu=0.03$.

\section{The inner maximum}

Fix $P\neq0$ and $\lambda>-1$. The weight $w_\lambda=\lambda+1+\nu/r$ is positive. Subtracting $\lambda$ times the norm from the numerator of $R$ gives
\begin{equation}
(R-\lambda)(\|P\|^2+\|Q\|^2)=\langle P|1+V-\lambda|P\rangle+2\langle Q|DP\rangle-\langle Q|w_\lambda|Q\rangle .
\end{equation}
Define $Q_\lambda=DP/w_\lambda$ and $\delta Q=Q-Q_\lambda$. Pointwise, $2Q\,DP-w_\lambda Q^2=(DP)^2/w_\lambda-w_\lambda\,\delta Q^2$, as expanding the last square shows. Therefore
\begin{align}
(R-\lambda)(\|P\|^2+\|Q\|^2)&=F(\lambda,P)-\langle\delta Q|w_\lambda|\delta Q\rangle,\label{square}\\
F(\lambda,P)&=\langle P|1+V-\lambda|P\rangle+\int_0^\infty\frac{(DP)^2}{w_\lambda}\,dr .
\end{align}
Since $\partial w_\lambda/\partial\lambda=1$,
\begin{equation}
\frac{\partial F}{\partial\lambda}=-\|P\|^2-\|Q_\lambda\|^2<0 .
\label{slope}
\end{equation}
$F$ decreases strictly and tends to $-\infty$ as $\lambda\to\infty$. The next section shows $F(\gamma,P)\ge0$, so exactly one root $\lambda(P)>-1$ exists. At the root (\ref{square}) gives $R\le\lambda(P)$ with equality only for $\delta Q=0$:
\begin{equation}
\max_Q R[P,Q]=\lambda(P),\qquad Q=\frac{DP}{\lambda(P)+1-V}.
\label{atomic}
\end{equation}
The maximizer solves the lower Dirac equation at energy $\lambda(P)$; this relation is the atomic balance condition. Setting $\delta Q=0$ in (\ref{square}) at any $\lambda$ and using (\ref{slope}) gives $R[P,Q_\lambda]=\lambda-F/(\partial F/\partial\lambda)$: a Newton step on $F$ equals the Rayleigh quotient of the balanced spinor.

\section{The outer minimum is $\gamma$}

$P_0$ has no node, so any $P$ can be written $P=uP_0$, and $DP=u\,DP_0+u'P_0$. With $w=w_\gamma$ and $DP_0=wQ_0$,
\begin{equation}
\frac{(DP)^2}{w}=u^2Q_0\,DP_0+2uu'Q_0P_0+\frac{(u'P_0)^2}{w}.
\end{equation}
The middle term is $(u^2Q_0P_0)'-u^2(Q_0P_0)'$. The terms in $u^2$ combine to
\begin{equation}
Q_0\Big(P_0'-\frac{P_0}{r}\Big)-Q_0'P_0-Q_0P_0'=P_0\,D^\dagger Q_0=-(1+V-\gamma)P_0^2,
\end{equation}
by the upper Dirac equation, and after integration they cancel $\langle P|1+V-\gamma|P\rangle$. The total derivative contributes $[u^2Q_0P_0]_0^\infty=-t[P^2]_0^\infty=0$. With $u'P_0=P'-(P_0'/P_0)P$,
\begin{equation}
F(\gamma,P)=\int_0^\infty\frac{[P'-(\gamma/r-\nu)P]^2}{\gamma+1+\nu/r}\,dr\ \ge0 .
\label{hardy}
\end{equation}
As $F$ decreases in $\lambda$, $\lambda(P)\ge\gamma$, with equality only for $u'=0$. Hence $\min_P\max_QR=\gamma$ for $0<\nu<1$, attained only at $P\propto P_0$. Equation (\ref{slope}) bounds the slope by $-\|P\|^2$, so
\begin{equation}
0\le\lambda(P)-\gamma\le F(\gamma,P)/\|P\|^2 ,
\label{err}
\end{equation}
which is quadratic in the deviation of $P$ from $P_0$.

\section{Scheme}

Take $P=\sum_ic_i\chi_i$ with $n$ admissible functions and no basis for $Q$. Then $F=c^T[A(\lambda)-\lambda S]c$ with $S_{ij}=\langle\chi_i|\chi_j\rangle$ and
\begin{equation}
A_{ij}(\lambda)=\langle\chi_i|1+V|\chi_j\rangle+\int_0^\infty\frac{D\chi_i\,D\chi_j}{w_\lambda}\,dr .
\end{equation}
Let $\mu(\lambda)$ be the lowest eigenvalue of $Ac=\mu Sc$ and $g(\lambda)=\mu-\lambda$, the minimum of $F$ over normalized $P$. The basis-set result $E_n=\min_c\lambda(P)$ satisfies $E_n\le\lambda$ exactly when some $P$ has $F(\lambda,P)\le0$, that is when $g(\lambda)\le0$. So $E_n$ is the root of $g$. It obeys $E_n\ge\gamma$ and cannot rise when functions are added, being a minimum over a larger set. Every normalized $F$ has slope at most $-1$, so $g(\lambda+\tau)\le g(\lambda)-\tau$ for $\tau>0$, which gives $|E_n-\lambda|\le|g(\lambda)|$, a rigorous stopping rule. For a simple lowest eigenvalue the Hellmann--Feynman theorem and (\ref{slope}) give $g'=-1-\|Q_\lambda\|^2$.

\begin{verbatim}
tabulate chi_i, D chi_i on the grid; form S, U = <chi|1+V|chi>
lo = -1; hi = none; lam = 1
repeat
    A = U + integral[ Dchi Dchi^T / (lam + 1 - V) ]
    (mu, c) = lowest pair of A c = mu S c,  c^T S c = 1
    g = mu - lam
    if |g| < tol: exit
    if g > 0: lo = lam; hi = min(hi, mu)  else: hi = lam
    Q = (c . Dchi) / (lam + 1 - V)
    lam = lam + g / (1 + integral[Q^2])
    if lam is outside (lo, hi]: lam = (lo + hi)/2
P = c . chi;  E = root of F(lam, P) by Brent's method
\end{verbatim}
When $g>0$, $\mu$ is a valid upper end of the bracket because $g(\mu)=g(\lambda+g)\le0$. The last line returns $\lambda(P)$ for the vector actually obtained, which, up to the quadrature error in $F$, is an upper bound on $\gamma$ whatever rounding has done to $c$.

\emph{Quadrature.} With $r=e^x$, integrals are $\int f\,r\,dx$, evaluated by the trapezoid rule; all numbers here use step $h=0.03$ on $-90\le x<9.3$. By Poisson summation the error of the infinite rule is the sum of the Fourier components of the integrand at the nonzero multiples of $2\pi/h$. For exponential functions the integrand decays on every line $|\mathrm{Im}\,x|=d<\pi/2$, where $\mathrm{Re}\,e^x>0$, and the pole of $1/w_\lambda$ at $r=-\nu/(\lambda+1)$ lies at $\mathrm{Im}\,x=\pm\pi$. Shifting the contour bounds those components by a constant times $e^{-2\pi d/h}$. For $P\sim r^s$ the integrands of $\langle P|V|P\rangle$ and $\int(DP)^2/w$ behave as $r^{2s}$ per unit $x$, so the inner cut loses a part of order $r_{\min}^{2s}/2s$. Since $s=\gamma\to0$ as $\nu\to1$, the grid must then reach ever further in.

\emph{Cost.} With $N$ grid points each iteration costs $O(n^2N)$ for $A$ and $O(n^3)$ for an $n\times n$ eigenproblem. A linear four-component calculation diagonalizes a $2n\times2n$ matrix once. The price of the bound is that $A$ is rebuilt by quadrature at every $\lambda$.

\emph{Stability.} Newton's method converges quadratically near a root where $\mu$ is simple; the bracket covers the other cases, provided $g$ has a root above $-1$. If it has none, as can happen for $\nu>1$, the loop bisects toward $-1$ without meeting its exit test, so a code should also stop when $\mathrm{hi}+1$ falls below a tolerance. An iterate is $R[P,Q_\lambda]\le\lambda(P)$ and is not itself a bound. Near-dependence of the $\chi_i$ makes $S$ ill-conditioned: for exponents in ratio $\beta$ the neighbour overlap $8\beta^{3/2}/(1+\beta)^3$ tends to 1 as $\beta\to1$.

\section{Results for $Z=80$}

For $P=\varphi_{a_0}$ with $a_0=\nu/\gamma=0.719034$, Brent's method gives $\lambda=0.81597004$. The largest eigenvalue of $H$ on $P$ together with $m$ small functions $re^{-a_0r}L_k^{(2)}(2a_0r)$, $k<m$, is $0.81190599$, $0.81560341$, $0.81596201$, $0.81597004$ for $m=1,4,12,40$: it rises toward $\lambda$ from below, as (\ref{atomic}) requires. Minimizing $\lambda(\varphi_a)$ over $a$ gives $0.815715$ at $a=0.68966$. Freeing the power, a Nelder--Mead search of $\lambda(r^se^{-ar})$ ends at $s=0.81191$, $a=0.58379$, $E=0.811905987$, which are $\gamma$, $\nu$ and $\gamma$, with $Q/P=-0.32220$ at $r=1$. For the model coupling $\nu=0.95$ it ends at $s=0.31225$, $a=0.95000$, $E=0.312249900=\gamma$.

For the nested basis $\chi_i=\varphi_{a_i}$, $a_i=\nu\,2^{\,i-1}$, $i=0,\dots,n-1$, the errors relative to $\gamma$ are listed below; the last column is explained in the next section.
\begin{center}
\begin{tabular}{rccc}
$n$ & $E_n$ & $E_n-\gamma$ & $E^{\rm RKB}_n-\gamma$\\
2 & 0.81824047 & $6.33\times10^{-3}$ & $4.47\times10^{-3}$\\
4 & 0.81274951 & $8.44\times10^{-4}$ & $3.32\times10^{-4}$\\
8 & 0.81192721 & $2.12\times10^{-5}$ & $1.45\times10^{-5}$\\
14 & 0.81191289 & $6.90\times10^{-6}$ & \\
\end{tabular}
\end{center}
For $n=8$, unsafeguarded Newton steps from $\lambda=1$ give $0.811920023$ and then $0.811927214$, unchanged to nine digits afterwards; the first iterate lies below $E_8$. At $n=14$ the binding energy is $(1-0.81191289)\times510.999$ keV $=96.112$ keV, short of the exact point-nucleus value by $96.1158-96.1123=0.0035$ keV. Six added tight functions improve on $n=8$ only by a factor of about three. A conjecture, not examined here, is that the remainder comes from the coarse ratio 2 among the diffuse exponents and no longer from the $r^\gamma$ behaviour at the origin.

\section{Kinetic balance as an approximate inner maximum}

Where $|\lambda-1|$ and $\nu/r$ are small against 2, $w_\lambda\to2$, so (\ref{atomic}) becomes $Q=DP/2$ and $A$ becomes the matrix of $1+V+D^\dagger D/2$. Here $D^\dagger D=-(d/dr+1/r)(d/dr-1/r)=-d^2/dr^2$, because the terms $(P/r)'-P'/r+P/r^2$ cancel; this is the $s$-wave Schr\"odinger operator. Restricted kinetic balance (RKB) takes the small basis $\{D\chi_i\}$, which contains $DP/2$ and so secures this limit. It is the inner maximization restricted to a subspace.

\emph{Direction of the error.} Let the small space have dimension $m$ and let $P_n$ be the minimizer of the scheme. On the $(m+1)$-dimensional space spanned by $(P_n,0)$ and the small space, every vector has $R\le E_n$: by (\ref{atomic}) if its large part is nonzero, and because $R<-1$ otherwise. The Courant--Fischer theorem then gives, for the $(m+1)$-th eigenvalue of the four-component matrix, $E_n^{\rm RKB}\le E_n$. For a general basis nothing keeps it above $\gamma$, as the last example of this section shows. The basis of the table is special, because $D\varphi_a\propto\varphi_a$ makes the large and small spaces equal. For any admissible $P$, $\langle P|DP\rangle=-\int P^2/r\,dr$, so the numerator of $R[P,-tP]$ is $(1-t^2)\|P\|^2+[2t-\nu(1+t^2)]\int P^2/r\,dr$. Since $1+t^2=2/(1+\gamma)$ and $1-t^2=2\gamma/(1+\gamma)$, the bracket vanishes and $R[P,-tP]=\gamma$. With equal spaces the vectors $(P,-tP)$ form an $n$-dimensional subspace of the $2n$-dimensional problem, and the max-min form of the same theorem gives $E_n^{\rm RKB}\ge\gamma$. Hence $\gamma\le E_n^{\rm RKB}\le E_n$ in the table. That RKB lies closer to $\gamma$ there is a property of the Coulomb potential and of this basis, not of kinetic balance in general.

\emph{Size of the error.} For $P=\varphi_a$, RKB means $b=a$ in (\ref{two}), and $E_+=-\nu a+\sqrt{1+a^2}$. The minimum is at $a/\sqrt{1+a^2}=\nu$, so $a=\nu/\gamma$, $\sqrt{1+a^2}=1/\gamma$ and $E_+=(1-\nu^2)/\gamma=\gamma$ exactly, although $\varphi_a\ne P_0$; the lower bound $R[P,-tP]=\gamma$ found above is reached. The error of the incomplete maximum cancels that of the large component completely: at $Z=80$ the true maximum is higher by $0.815970-0.811906=0.004064$. For small $\nu$ and $a\sim\nu$, expanding $1/w_\lambda$ about $1/2$ gives
\begin{equation}
Q_\lambda\simeq-\frac a2\varphi_a+\frac a4(\lambda-1)\varphi_a+\frac{a\nu}{4r}\varphi_a .
\end{equation}
The part orthogonal to $\varphi_a$ is $(a\nu/4)(1/r-a)\varphi_a$, with squared norm $(a^2\nu^2/16)(2a^2-a^2)$. No multiple of $\varphi_a$ removes it, so (\ref{square}) at $\lambda=\lambda(P)$, with $w\simeq2$ and norm $\simeq1$, gives
\begin{equation}
\lambda(\varphi_a)-E_+\simeq\frac{a^4\nu^2}{8}=\frac{\nu^6}{8}\quad(a=\nu).
\end{equation}
Since $mc^2$ is $\alpha^{-2}$ hartree, this is $Z^6\alpha^4/8$ hartree, of order $c^{-4}$ in atomic units. The next term of the expansion contains $\langle1/r^3\rangle$, which diverges logarithmically and is cut off at $r\sim\nu$ where the expansion fails, so the relative correction is of order $\nu^2\ln(1/\nu)$. The computed coefficients are $0.1209$ at $\nu=0.06$ and $0.1237$ at $\nu=0.03$, against $0.125$.

\emph{Frozen ratio.} If $Q=DP/2=-(a/2)\varphi_a$ is imposed with no free coefficient, the numerator of $R$ is $(1-\nu a)+a^2-(a^2/4)(1+\nu a)$ and the norm is $1+a^2/4$, so
\begin{equation}
R=-\nu a+3-\frac{2}{1+a^2/4},
\end{equation}
unbounded below in $a$. The last two terms expand as $1+a^2/2-a^4/8+a^6/32$, while $\sqrt{1+a^2}=1+a^2/2-a^4/8+a^6/16-\dots$. The difference $-a^6/32$ shifts the minimum value $\gamma$ to first order, at $a\simeq\nu$, by $-\nu^6/32=-0.03125\,\nu^6$; a bounded scalar search gives coefficients $0.03148$ and $0.03131$ at $\nu=0.06$ and $0.03$. Stationarity requires $\nu=a/(1+a^2/4)^2$. The right side is largest where $1+a^2/4=a^2$, at $a^2=4/3$, with value $3\sqrt3/8=0.64952$, so no local minimum exists above $Z=89.01$. For $Z=80$ the local minimum is $0.808664$ at $a=0.76934$, below $\gamma$, and $R=-55.38$ at $a=100$.

\emph{Failure at the origin.} For $P\sim r^s$, atomic balance gives $Q/P\to[(s-1)/r]/(\nu/r)=(s-1)/\nu$, which equals $-t$ at $s=\gamma$, while RKB gives $Q/P\propto(s-1)/r$, which diverges. Take $P_\delta=r(r+\delta)^{\gamma-1}e^{-\nu r}$, with $DP_\delta=[(\gamma-1)/(r+\delta)-\nu]P_\delta$, and assume $\gamma>1/2$ so that $T=\|DP_\delta\|^2$ stays finite as $\delta\to0$. The substitution $r+\delta=\delta y$ gives
\begin{equation}
J=\int_0^\infty r(r+\delta)^{2\gamma-4}dr=\delta^{2\gamma-2}\Big[\frac1{2-2\gamma}-\frac1{3-2\gamma}\Big],
\end{equation}
so $W=\int(DP_\delta)^2/r\,dr\simeq(1-\gamma)^2J$ diverges. The one-function RKB matrix has $h_{22}=-1-\nu W/T\to-\infty$ and bounded $h_{12}^2=T/\|P_\delta\|^2$, and (\ref{shift}) gives $E_+\to h_{11}\to1-\nu^2/\gamma<\gamma$. In (\ref{hardy}) the bracket is $(1-\gamma)[1/r-1/(r+\delta)]P_\delta=(1-\gamma)\delta\,(r+\delta)^{\gamma-2}e^{-\nu r}$, and $1/w\le r/\nu$ yields $F(\gamma,P_\delta)\le(1-\gamma)^2\delta^2J/\nu\propto\delta^{2\gamma}$; by (\ref{err}), $\lambda(P_\delta)\to\gamma$ from above. For $Z=80$ and $\delta=10^{-2},10^{-4},10^{-20}$ the RKB values are $0.785676$, $0.700690$, $0.580237$, all below $\gamma$, and the min-max values are $0.811938184$, $0.811906018$, $0.811905987$. Over these values of $\delta$, improving the large component near the point nucleus makes the one-function RKB result worse.

\section{Supercritical point charge}

For $\nu>1$, $\gamma$ is imaginary and (\ref{hardy}) is unavailable. At $\lambda=-1$ the weight is $w=\nu/r$, and for normalized $r^se^{-ar}$
\begin{equation}
\int r(DP)^2dr=(s-1)^2\frac as-2a(s-1)+a\Big(s+\frac12\Big)=a\Big(\frac1s+\frac12\Big),
\end{equation}
using $(s-1)^2/s=s-2+1/s$. Together with $\langle P|2+V|P\rangle=2-\nu a/s$,
\begin{equation}
F(-1,P)=2+a\left[\frac{1/\nu-\nu}{s}+\frac1{2\nu}\right].
\end{equation}
The bracket is negative when $s<2(\nu^2-1)$, which is possible only for $\nu>1$, and then $F(-1,P)<0$ for large $a$. By (\ref{slope}) $F<0$ for all $\lambda>-1$, and (\ref{square}) gives $R\le-1$ for every $Q$. For any $P$, the choice $Q=c\varphi_b$ with $c\to\infty$ and then $b\to0$ gives $R\to-1$, so the supremum is never below $-1$. The principle returns $-1$, the edge of the negative continuum, which is not a bound level. For the model values $\nu=1.1$, $s=0.2<0.420$, $a=10$ the bracket is $-1/2$ and $F(-1,P)=2-5=-3$. Diagonalization with 40 Laguerre small functions of exponent 1 gives a largest eigenvalue $-1.01526$, and the single diffuse function $\varphi_{0.01}$ gives $-1.01100$, which is $-1-\nu b$ to these digits.

In code the symptom is $g(\lambda)<0$ for all $\lambda>-1$ once the basis resolves small enough $r$; a basis that does not will return a root fixed by its tightest functions. The remedy is physical: an extended nucleus makes $V$ bounded and removes the scaling in $a$ that drove $F(-1,P)$ negative. The proof of (\ref{hardy}) used only the two Dirac equations, $w>0$, a nodeless $P_0$ and bounded $Q_0/P_0$, so the scheme carries over to such a potential $V\le0$ while the $1s$ level stays above $-1$. It ends when the level reaches the negative continuum, which for realistic nuclear radii happens at roughly $Z\approx170$, a rough figure not computed here.
